# Inward-oxygen share of oxide growth from an inert marker's position: verification in Python

```python
"""
Result under test: an inert marker placed on bare metal ends inside a compact
M2O3 scale. The share of growth carried by inward oxygen (by ionic charge, at
the marker plane) is f = a / (a + b), where
  a = oxide thickness between metal and marker,
  b = oxide thickness between marker and gas.
Also tested: the marker displacement in space, the corrections for pores
below the marker, initial oxide, evaporation and oxygen taken up by the metal,
the reading error, and the marker position when the oxygen share varies with
depth.
"""
from collections import deque
import numpy as np
from scipy import constants
from scipy.integrate import cumulative_trapezoid, solve_ivp
from scipy.optimize import brentq

# Round model parameters, rough regime of chromia on chromium near 1300 K
temperature_K = 1300.0
oxide_molar_volume = 29.0      # cm3 per mol of M2O3
metal_molar_volume = 7.2       # cm3 per mol of M
oxygen_molar_mass = 16.0       # g per mol of O
below_um, total_um, time_h = 0.5, 2.0, 20.0
above_um = total_um - below_um
volume_ratio = oxide_molar_volume / (2 * metal_molar_volume)


def oxygen_share(below, above, porosity=0.0, initial=0.0,
                 evaporated=0.0, dissolved=0.0):
    """Share from thicknesses; all lengths in the same unit."""
    inward = below * (1 - porosity) - initial + dissolved
    outward = above + evaporated
    return inward / (inward + outward)


def marker_shift(total, share):
    """Marker height relative to the original metal surface."""
    return total * (share - 1 / volume_ratio)


def grow_column(seed, initial=0, dissolve_chance=0.0,
                evaporate_chance=0.0, porosity=0.0, steps=100000):
    """Move single atoms past the marker, then measure the finished stack."""
    rng = np.random.default_rng(seed)
    draws = rng.random((steps, 2))
    scale = deque(["oxide"] * initial + ["marker"])
    metal_start = 200000
    metal_left = metal_start
    oxygen_crossed = metal_crossed = 0
    oxygen_waiting = metal_waiting = dissolved = evaporated = 0
    for step in range(steps):
        oxygen_chance = 0.2 + 0.4 * step / steps   # drifts during growth
        if draws[step, 0] < oxygen_chance:
            oxygen_crossed += 1
            if draws[step, 1] < dissolve_chance:
                dissolved += 1
                continue
            oxygen_waiting += 1
            if oxygen_waiting == 3:
                oxygen_waiting = 0
                metal_left -= 2
                scale.appendleft("oxide")
        else:
            metal_crossed += 1
            metal_left -= 1
            metal_waiting += 1
            if metal_waiting == 2:
                metal_waiting = 0
                scale.append("oxide")
                if draws[step, 1] < evaporate_chance:
                    scale.pop()
                    evaporated += 1
    place = scale.index("marker")
    below = place * oxide_molar_volume / (1 - porosity)
    above = (len(scale) - place - 1) * oxide_molar_volume
    shift = (metal_left - metal_start) * metal_molar_volume + below
    charge_share = 2 * oxygen_crossed / (2 * oxygen_crossed + 3 * metal_crossed)
    atom_share = oxygen_crossed / (oxygen_crossed + metal_crossed)
    return dict(below=below, above=above, shift=shift, charge=charge_share,
                atoms=atom_share, evaporated=evaporated * oxide_molar_volume,
                dissolved=dissolved / 3 * oxide_molar_volume)


def atom_number_share(share):
    return 3 * share / (3 * share + 2 * (1 - share))


# Test: compact scale, share drifting in time
compact = grow_column(seed=1)
compact_share = oxygen_share(compact["below"], compact["above"])
# unfinished oxide units (at most one per side) limit the agreement
assert abs(compact_share - compact["charge"]) < 3e-4
assert abs(atom_number_share(compact_share) - compact["atoms"]) < 3e-4
assert abs(compact["atoms"] - compact["charge"]) > 0.03
predicted_shift = marker_shift(compact["below"] + compact["above"], compact_share)
assert abs(predicted_shift - compact["shift"]) < 3 * oxide_molar_volume

# Test: all four disturbances together
initial_units, test_porosity = 1500, 0.10
disturbed = grow_column(2, initial_units, 0.04, 0.15, test_porosity)
simple_share = oxygen_share(disturbed["below"], disturbed["above"])
corrected_share = oxygen_share(
    disturbed["below"], disturbed["above"], test_porosity,
    initial_units * oxide_molar_volume,
    disturbed["evaporated"], disturbed["dissolved"])
assert abs(corrected_share - disturbed["charge"]) < 3e-4
assert abs(simple_share - disturbed["charge"]) > 0.01

# Depth-dependent share: mobilities depend on the oxygen potential u,
# which runs from 0 at the metal to 1 at the gas (dimensionless model)
potential = np.linspace(0, 1, 4001)
oxygen_mobility = 0.4 - 0.2 * potential
metal_mobility = 0.6 + 1.2 * potential
integral = cumulative_trapezoid(oxygen_mobility + metal_mobility,
                                potential, initial=0)
depth = integral / integral[-1]
gradient = np.gradient(potential, depth, edge_order=2)
oxygen_flux = oxygen_mobility * gradient
metal_flux = metal_mobility * gradient
total_flux = oxygen_flux + metal_flux
assert np.ptp(total_flux) < 1e-4 * total_flux.mean()
assert np.ptp(oxygen_flux) > 0.1 * total_flux.mean()


def growth_rates(time, state):
    thickness, markers = state[0], state[1:]
    inward = np.interp(markers / thickness, depth, oxygen_flux) / thickness
    return np.concatenate(([total_flux.mean() / thickness], inward))


first_thickness = 1e-4
starts = np.array([0.1, 0.5, 0.9])
end_time = 1 / (2 * total_flux.mean())
solution = solve_ivp(growth_rates, (0, end_time),
                     first_thickness * np.concatenate(([1.0], starts)),
                     method="LSODA", rtol=1e-8, atol=1e-12)
assert solution.success
final_fractions = solution.y[1:, -1] / solution.y[0, -1]


def local_share(fraction):
    """Closed form of the share at a relative height above the metal."""
    u = -1 + np.sqrt(1 + 3 * fraction)
    return (0.4 - 0.2 * u) / (1 + u)


settled_fraction = brentq(lambda x: local_share(x) - x, 0, 1)
average_share = np.trapezoid(oxygen_flux / total_flux, depth) \
    if hasattr(np, "trapezoid") else np.trapz(oxygen_flux / total_flux, depth)
assert np.max(np.abs(final_fractions - settled_fraction)) < 1e-4
assert abs(settled_fraction - average_share) > 0.02

# Worked example
share = oxygen_share(below_um, above_um)
cm_per_um = 1e-4
oxide_amount = total_um * cm_per_um / oxide_molar_volume       # mol/cm2
oxygen_crossing = 3 * below_um * cm_per_um / oxide_molar_volume
metal_crossing = 2 * above_um * cm_per_um / oxide_molar_volume
faraday = constants.e * constants.N_A
oxygen_charge = 2 * faraday * oxygen_crossing
metal_charge = 3 * faraday * metal_crossing
assert abs(oxygen_charge / (oxygen_charge + metal_charge) - share) < 1e-12
mass_gain = 3 * oxide_amount * oxygen_molar_mass * 1e3         # mg/cm2
growth_constant = (total_um * cm_per_um) ** 2 / (time_h * 3600)
recession_um = total_um / volume_ratio
shift_um = marker_shift(total_um, share)

# Example sizes of neglected effects, not bounds: evaporation at this
# temperature can remove far more than 50 nm
inner_porosity = 0.05
initial_nm, evaporated_nm, reading_nm = 3.0, 50.0, 20.0
dissolved_ppm, dissolved_depth_um = 10.0, 300.0
dissolved_nm = (dissolved_ppm * 1e-6 * dissolved_depth_um * 1e3
                / metal_molar_volume / 3 * oxide_molar_volume)
share_pores = oxygen_share(below_um, above_um, porosity=inner_porosity)
share_initial = oxygen_share(below_um, above_um, initial=initial_nm / 1e3)
share_evaporated = oxygen_share(below_um, above_um,
                                evaporated=evaporated_nm / 1e3)
share_dissolved = oxygen_share(below_um, above_um,
                               dissolved=dissolved_nm / 1e3)
share_all = oxygen_share(below_um, above_um, inner_porosity, initial_nm / 1e3,
                         evaporated_nm / 1e3, dissolved_nm / 1e3)
reading_error = reading_nm / 1e3 * np.hypot(below_um, above_um) / total_um**2
noise = np.random.default_rng(3).normal(0, reading_nm / 1e3, (2, 400000))
sampled_error = np.std(oxygen_share(below_um + noise[0], above_um + noise[1]))
# sampling noise and second-order terms are well below two per cent
assert abs(sampled_error / reading_error - 1) < 0.02

print("INPUTS (round model values)")
print(f"temperature of the regime: {temperature_K:.0f} K")
print(f"oxide molar volume: {oxide_molar_volume:.1f} cm3/mol")
print(f"metal molar volume: {metal_molar_volume:.1f} cm3/mol")
print(f"oxygen molar mass: {oxygen_molar_mass:.1f} g/mol")
print(f"exposure time: {time_h:.0f} h")
print(f"total scale X: {total_um:.2f} um")
print(f"oxide below marker a: {below_um:.2f} um")
print(f"oxide above marker b: {above_um:.2f} um")
print("RESULTS")
print(f"inward-oxygen share f: {share:.3f}")
print(f"outward-metal share 1-f: {1 - share:.3f}")
print(f"oxygen share by atom number: {atom_number_share(share):.3f}")
print(f"oxide formed: {oxide_amount * 1e6:.3f} umol/cm2")
print(f"oxygen crossing marker: {oxygen_crossing * 1e6:.3f} umol/cm2")
print(f"metal crossing marker: {metal_crossing * 1e6:.3f} umol/cm2")
print(f"charge carried by oxygen: {oxygen_charge:.3f} C/cm2")
print(f"charge carried by metal: {metal_charge:.3f} C/cm2")
print(f"oxygen mass gain: {mass_gain:.3f} mg/cm2")
print(f"X^2/t: {growth_constant:.2e} cm2/s")
print(f"oxide/metal volume ratio R: {volume_ratio:.3f}")
print(f"share for an unmoved marker 1/R: {1 / volume_ratio:.3f}")
print(f"metal recession: {recession_um:.3f} um")
print(f"marker shift (negative = inward): {shift_um:.3f} um")
print("NEGLECTED EFFECTS (assumed size -> corrected f)")
print(f"inner porosity {inner_porosity * 100:.0f} %: {share_pores:.4f}")
print(f"initial oxide {initial_nm:.0f} nm: {share_initial:.4f}")
print(f"evaporated oxide {evaporated_nm:.0f} nm: {share_evaporated:.4f}")
print(f"O taken up by metal, {dissolved_ppm:.0f} atomic ppm over "
      f"{dissolved_depth_um:.0f} um: {share_dissolved:.4f}")
print(f"  its oxide equivalent: {dissolved_nm:.2f} nm")
print(f"all four together: {share_all:.4f}")
print(f"independent reading errors of {reading_nm:.0f} nm in a and b: +/- {reading_error:.4f}")
print(f"  same from random sampling: +/- {sampled_error:.4f}")
print("DEPTH-DEPENDENT SHARE (dimensionless model)")
print(f"local share at metal, at gas: {local_share(0):.3f}, {local_share(1):.3f}")
print("marker fractions at start:", np.array2string(starts, precision=2))
print("marker fractions at end:", np.array2string(final_fractions, precision=5))
print(f"predicted common fraction: {settled_fraction:.5f}")
print(f"share averaged over scale: {average_share:.4f}")
print("ATOM-BY-ATOM COLUMN TESTS")
print(f"compact: thickness {compact_share:.5f}, charge {compact['charge']:.5f}")
print(f"disturbed: simple ratio {simple_share:.5f}")
print(f"disturbed: corrected {corrected_share:.5f}, "
      f"charge {disturbed['charge']:.5f}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
INPUTS (round model values)
temperature of the regime: 1300 K
oxide molar volume: 29.0 cm3/mol
metal molar volume: 7.2 cm3/mol
oxygen molar mass: 16.0 g/mol
exposure time: 20 h
total scale X: 2.00 um
oxide below marker a: 0.50 um
oxide above marker b: 1.50 um
RESULTS
inward-oxygen share f: 0.250
outward-metal share 1-f: 0.750
oxygen share by atom number: 0.333
oxide formed: 6.897 umol/cm2
oxygen crossing marker: 5.172 umol/cm2
metal crossing marker: 10.345 umol/cm2
charge carried by oxygen: 0.998 C/cm2
charge carried by metal: 2.994 C/cm2
oxygen mass gain: 0.331 mg/cm2
X^2/t: 5.56e-13 cm2/s
oxide/metal volume ratio R: 2.014
share for an unmoved marker 1/R: 0.497
metal recession: 0.993 um
marker shift (negative = inward): -0.493 um
NEGLECTED EFFECTS (assumed size -> corrected f)
inner porosity 5 %: 0.2405
initial oxide 3 nm: 0.2489
evaporated oxide 50 nm: 0.2439
O taken up by metal, 10 atomic ppm over 300 um: 0.2515
  its oxide equivalent: 4.03 nm
all four together: 0.2350
independent reading errors of 20 nm in a and b: +/- 0.0079
  same from random sampling: +/- 0.0079
DEPTH-DEPENDENT SHARE (dimensionless model)
local share at metal, at gas: 0.400, 0.100
marker fractions at start: [0.1 0.5 0.9]
marker fractions at end: [0.25256 0.25256 0.25257]
predicted common fraction: 0.25256
share averaged over scale: 0.2000
ATOM-BY-ATOM COLUMN TESTS
compact: thickness 0.30687, charge 0.30687
disturbed: simple ratio 0.38495
disturbed: corrected 0.30846, charge 0.30846
ALL CHECKS PASSED
```
